# Macaluso–Corbino rotation and a ninety-degree filter at the sodium D lines: a numerical check

```python
"""Macaluso-Corbino rotation near the sodium D lines and a 90-degree filter.

Result under test, near D1 (detuning D, field B, column density C):
    rotation = r_e c C (1/3)(4/3)(mu_B B/h) / (2 D^2)
    optical depth = r_e c C (1/3) gamma / (2 D^2)
r_e: classical electron radius; gamma: natural full width in frequency.
The wider formula includes D2, field mixing of the upper levels and thermal
spin polarization. It is tested against diagonalization of the s and p states.
Detunings and energies/h are in GHz, fields in T, column densities in m^-2.
Positive rotation is right-handed about B; light travels along B.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import wofz

r_e = const.physical_constants["classical electron radius"][0]
mu_ghz = const.physical_constants["Bohr magneton in Hz/T"][0] / 1e9
strength_rate = r_e * const.c / 1e9  # m^2 GHz

# Rough sodium inputs and chosen operating conditions
optical_frequency = 510e12  # Hz
splitting = 500.0           # GHz
hyperfine_constant = 0.9    # GHz
mass = 23 * const.atomic_mass
temperature = 500.0         # K
cell_length = 0.10          # m
filter_detuning = -20.0     # GHz from D1
allowed_depth = 0.01

omega = 2 * np.pi * optical_frequency
natural_width = r_e * omega**2 / (3 * np.pi * const.c) / 1e9
doppler_sigma = (optical_frequency / 1e9
                 * np.sqrt(const.k * temperature / mass) / const.c)
beta = const.h * 1e9 / (const.k * temperature)  # 1/GHz


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2,
            (raising - raising.T) / (2j), np.diag(m))


orbital = spin_matrices(1.0)
electron = spin_matrices(0.5)
nuclear = spin_matrices(1.5)
id_l, id_s, id_i = np.eye(3), np.eye(2), np.eye(4)
ground_hf = sum(np.kron(s, i) for s, i in zip(electron, nuclear))
ground_sz = np.kron(electron[2], id_i)
spin_orbit = sum(np.kron(np.kron(l, s), id_i)
                 for l, s in zip(orbital, electron))
excited_zeeman = (np.kron(np.kron(orbital[2], id_s), id_i)
                  + 2 * np.kron(np.kron(id_l, electron[2]), id_i))


def responses(detuning, field, hyperfine=0.0, inverse_t=0.0,
              width=0.0, sigma=0.0):
    """Return sigma-plus and sigma-minus responses in 1/GHz."""
    ground_h = hyperfine * ground_hf + 2 * mu_ghz * field * ground_sz
    excited_h = (2 * splitting / 3 * (spin_orbit + np.eye(24))
                 + mu_ghz * field * excited_zeeman)
    eg, vg = np.linalg.eigh(ground_h)
    ee, ve = np.linalg.eigh(excited_h)
    population = np.exp(-inverse_t * (eg - eg.min()))
    population /= population.sum()
    offset = detuning - (ee[:, None] - eg[None, :])
    if sigma > 0:
        z = (offset + 0.5j * width) / (np.sqrt(2) * sigma)
        profile = -1j * np.sqrt(np.pi / 2) / sigma * wofz(z)
    else:
        profile = 1 / (offset + 0.5j * width)
    result = []
    for orbital_index in (0, 2):
        ket = id_l[:, orbital_index:orbital_index + 1]
        dipole = np.kron(ket, np.eye(8))
        weights = np.abs(ve.conj().T @ dipole @ vg)**2
        result.append(np.sum(weights * population[None, :] * profile))
    return np.array(result)


def full_responses(detuning, field):
    return responses(detuning, field, hyperfine_constant, beta,
                     natural_width, doppler_sigma)


def rotation_from(response, column):
    return strength_rate * column / 4 * (response[0] - response[1]).real


def depth_from(response, column):
    return -strength_rate * column * np.mean(response.imag)


def wing_rotation(detuning, field, column):
    return (strength_rate * column * (1 / 3) * (4 / 3)
            * mu_ghz * field / (2 * detuning**2))


def transmission(detuning, field, column):
    response = full_responses(detuning, field)
    amplitudes = np.exp(-0.5j * strength_rate * column * response)
    return abs((amplitudes[0] - amplitudes[1]) / 2)**2


# Classical electron: solve Cartesian motion and propagate the Jones vector.
test_field, test_column, test_detuning = 0.05, 2e19, -100.0
test_omega = omega + 2 * np.pi * test_detuning * 1e9
motion = (const.m_e * (omega**2 - test_omega**2) * np.eye(2)
          - 1j * test_omega * const.e * test_field
          * np.array([[0, 1], [-1, 0]]))
polarizability = const.e**2 * np.linalg.inv(motion)
jones = expm(1j * test_omega / const.c * test_column
             * polarizability / (2 * const.epsilon_0)) @ np.array([1, 0])
classical_angle = np.arctan((jones[1] / jones[0]).real)
classical_formula = (strength_rate * test_column * mu_ghz * test_field
                     / (2 * test_detuning**2))
# Tolerance allows the counter-rotating term and finite Zeeman shift.
assert abs(classical_angle / classical_formula - 1) < 1e-3

# Golden-rule emission from a p state with unit s-p oscillator strength.
dipole_squared = const.e**2 * const.hbar / (2 * const.m_e * omega)
solid_angle = 2 * np.pi * quad(lambda t: np.sin(t)**3, 0, np.pi)[0]
decay_rate = (omega**3 * dipole_squared * solid_angle
              / (8 * np.pi**2 * const.epsilon_0 * const.hbar * const.c**3))
assert abs(decay_rate / (2 * np.pi * natural_width * 1e9) - 1) < 1e-7

# Linear-field formula across, between and outside both lines.
small_field = 0.001
for d1 in (-5000.0, -200.0, -20.0, 20.0, 250.0, 480.0, 700.0):
    d2 = d1 - splitting
    bracket = (4 / (9 * d1**2) + 7 / (9 * d2**2) - 2 / (9 * d1 * d2)
               + beta / 3 * (1 / d1 - 1 / d2))
    formula = strength_rate * 1e18 * mu_ghz * small_field / 2 * bracket
    response = responses(d1, small_field, inverse_t=beta)
    assert abs(rotation_from(response, 1e18) / formula - 1) < 1e-4

# Far wing, measured from the strength barycentre.
far_detuning = -5000.0
far_response = responses(far_detuning + 2 * splitting / 3,
                         small_field, inverse_t=beta)
far_ratio = (rotation_from(far_response, 1e18)
             / (strength_rate * 1e18 * mu_ghz * small_field
                / (2 * far_detuning**2)))
far_prediction = 1 - beta * splitting / 3
# The next fine-structure correction is of order (splitting/detuning)^2.
assert abs(far_ratio - far_prediction) < 0.01

# Hyperfine correction should fall fourfold when detuning doubles.
hyperfine_changes = []
for detuning in (-10.0, -20.0):
    without = rotation_from(responses(detuning, 0.01), 1e18)
    with_hf = rotation_from(
        responses(detuning, 0.01, hyperfine=hyperfine_constant), 1e18)
    hyperfine_changes.append(with_hf / without - 1)
hyperfine_ratio = hyperfine_changes[0] / hyperfine_changes[1]
assert 3.4 < hyperfine_ratio < 4.6

# Closed-form filter design; the full model then corrects only the column.
field = np.pi * natural_width / (2 * (4 / 3) * mu_ghz * allowed_depth)
zeeman_shift = 4 / 3 * mu_ghz * field
column_wing = (np.pi * filter_detuning**2
               / (strength_rate * (1 / 3) * zeeman_shift))
design_response = full_responses(filter_detuning, field)
wing_angle_full = rotation_from(design_response, column_wing)
column = column_wing * (np.pi / 2) / wing_angle_full
depth = depth_from(design_response, column)
peak_transmission = transmission(filter_detuning, field, column)
assert abs(wing_angle_full / (np.pi / 2) - 1) < 0.04
assert abs(depth / allowed_depth - 1) < 0.05
assert abs(peak_transmission - np.exp(-depth)) < 1e-3

# The wing law must work in its range and fail near the line.
sample_detunings = (-4.0, -10.0, -20.0, -50.0, -100.0, -200.0, 20.0, 100.0)
ratios = {}
for detuning in sample_detunings:
    angle = rotation_from(full_responses(detuning, field), column)
    ratios[detuning] = angle / wing_rotation(detuning, field, column)
assert abs(ratios[-20.0] - 1) < 0.04
assert abs(ratios[-50.0] - 1) < 0.06
assert abs(ratios[20.0] - 1) < 0.07
assert ratios[-4.0] > 1.2
assert ratios[100.0] > 1.1
angle_low = rotation_from(full_responses(-19.0, field), column)
angle_high = rotation_from(full_responses(-21.0, field), column)
wing_exponent = -np.log(angle_high / angle_low) / np.log(21 / 19)
assert abs(wing_exponent - 2) < 0.08

# Same product of field and column: nearly same rotation, different absorption.
trade_response = full_responses(filter_detuning, field / 2)
trade_angle = rotation_from(trade_response, 2 * column)
trade_depth = depth_from(trade_response, 2 * column)
assert abs(trade_angle / (np.pi / 2) - 1) < 0.03
assert abs(trade_depth / depth - 2) < 0.08

# Half-transmission edges of the selected red-wing passband.
def half_transmission(detuning):
    return transmission(detuning, field, column) - 0.5


inner_edge = brentq(half_transmission, -19.0, -14.5)
outer_edge = brentq(half_transmission, -34.0, -24.0)
inner_formula = filter_detuning * np.sqrt(2 / 3)
outer_formula = filter_detuning * np.sqrt(2)
assert abs(inner_edge / inner_formula - 1) < 0.03
assert abs(outer_edge / outer_formula - 1) < 0.03
centre_depth = depth_from(full_responses(0.0, field), column)
assert centre_depth > 10

print(f"Optical frequency (rough input): {optical_frequency/1e12:.0f} THz")
print(f"Fine-structure splitting (rough input): {splitting:.0f} GHz")
print(f"Ground hyperfine constant (rough input): {hyperfine_constant:.1f} GHz")
print(f"Atomic mass (rough input): {mass/const.atomic_mass:.0f} u")
print(f"Temperature: {temperature:.0f} K")
print(f"Cell length: {cell_length:.2f} m")
print(f"Filter detuning from D1: {filter_detuning:.1f} GHz")
print(f"Permitted optical depth: {allowed_depth:.3f} (dimensionless)")
print(f"Classical electron radius: {r_e:.5e} m")
print(f"Bohr magneton over h: {mu_ghz:.5f} GHz/T")
print(f"r_e times c: {r_e*const.c:.5e} m^2/s")
print(f"Natural full width: {natural_width*1000:.3f} MHz")
print(f"Doppler standard deviation: {doppler_sigma:.4f} GHz")
print(f"Thermal frequency kT/h: {1/beta:.1f} GHz")
print(f"Classical test, propagated angle: {classical_angle:.6f} rad")
print(f"Classical test, formula angle: {classical_formula:.6f} rad")
print(f"Far-wing ratio to unit-strength law: {far_ratio:.5f}")
print(f"Far-wing predicted leading ratio: {far_prediction:.5f}")
print(f"Hyperfine correction at -10 GHz: {100*hyperfine_changes[0]:.3f} %")
print(f"Hyperfine correction at -20 GHz: {100*hyperfine_changes[1]:.3f} %")
print(f"Ratio of hyperfine corrections: {hyperfine_ratio:.3f}")
print(f"Design magnetic field: {field:.5f} T = {field*1e4:.1f} G")
print(f"D1 circular-component shift: {zeeman_shift:.4f} GHz")
print(f"Column density, wing formula: {column_wing:.4e} m^-2")
print(f"Full-model angle at that column: {np.degrees(wing_angle_full):.3f} deg")
print(f"Corrected column density: {column:.4e} m^-2 = {column/1e4:.4e} cm^-2")
print(f"Atomic number density: {column/cell_length:.4e} m^-3")
print(f"Full-model optical depth: {depth:.5f} (dimensionless)")
print(f"Transmission at filter detuning: {100*peak_transmission:.3f} %")
for detuning in sample_detunings:
    print(f"Full/inverse-square ratio at {detuning:+.0f} GHz: "
          f"{ratios[detuning]:.4f}")
print(f"Local inverse power at -20 GHz: {wing_exponent:.4f}")
print(f"Half field, double column: angle {np.degrees(trade_angle):.3f} deg")
print(f"Half field, double column: optical depth {trade_depth:.5f}")
print(f"Inner half-transmission edge, full: {inner_edge:.3f} GHz")
print(f"Inner half-transmission edge, formula: {inner_formula:.3f} GHz")
print(f"Outer half-transmission edge, full: {outer_edge:.3f} GHz")
print(f"Outer half-transmission edge, formula: {outer_formula:.3f} GHz")
print(f"Passband full width: {inner_edge-outer_edge:.3f} GHz")
print(f"Mean of the two circular optical depths at D1 centre: {centre_depth:.1f} (dimensionless)")
print("finished without a failed check")
```

Printed output:

```
Optical frequency (rough input): 510 THz
Fine-structure splitting (rough input): 500 GHz
Ground hyperfine constant (rough input): 0.9 GHz
Atomic mass (rough input): 23 u
Temperature: 500 K
Cell length: 0.10 m
Filter detuning from D1: -20.0 GHz
Permitted optical depth: 0.010 (dimensionless)
Classical electron radius: 2.81794e-15 m
Bohr magneton over h: 13.99624 GHz/T
r_e times c: 8.44797e-07 m^2/s
Natural full width: 10.241 MHz
Doppler standard deviation: 0.7232 GHz
Thermal frequency kT/h: 10418.3 GHz
Classical test, propagated angle: 0.591112 rad
Classical test, formula angle: 0.591199 rad
Far-wing ratio to unit-strength law: 0.99161
Far-wing predicted leading ratio: 0.98400
Hyperfine correction at -10 GHz: 1.476 %
Hyperfine correction at -20 GHz: 0.375 %
Ratio of hyperfine corrections: 3.938
Design magnetic field: 0.08620 T = 862.0 G
D1 circular-component shift: 1.6086 GHz
Column density, wing formula: 2.7741e+18 m^-2
Full-model angle at that column: 89.659 deg
Corrected column density: 2.7846e+18 m^-2 = 2.7846e+14 cm^-2
Atomic number density: 2.7846e+19 m^-3
Full-model optical depth: 0.01036 (dimensionless)
Transmission at filter detuning: 98.969 %
Full/inverse-square ratio at -4 GHz: 1.7492
Full/inverse-square ratio at -10 GHz: 1.0507
Full/inverse-square ratio at -20 GHz: 0.9962
Full/inverse-square ratio at -50 GHz: 0.9679
Full/inverse-square ratio at -100 GHz: 0.9598
Full/inverse-square ratio at -200 GHz: 0.9898
Full/inverse-square ratio at +20 GHz: 1.0401
Full/inverse-square ratio at +100 GHz: 1.2440
Local inverse power at -20 GHz: 2.0442
Half field, double column: angle 89.553 deg
Half field, double column: optical depth 0.02043
Inner half-transmission edge, full: -16.437 GHz
Inner half-transmission edge, formula: -16.330 GHz
Outer half-transmission edge, full: -28.058 GHz
Outer half-transmission edge, formula: -28.284 GHz
Passband full width: 11.621 GHz
Mean of the two circular optical depths at D1 centre: 179.1 (dimensionless)
finished without a failed check
```
